# Randomly linked oxide clusters and the size of their infinite network: a program that tests the result

```python
"""Giant network of randomly linked oxide clusters.

Result under test: if N equivalent clusters are linked pairwise at random with
mean degree c, the largest network holds a fraction S of them for N -> infinity,
where S is the LARGEST root in [0, 1] of S = 1 - exp(-c S); S = 0 for c <= 1.
Symbols: c mean links per cluster, S network fraction, q = 1 - p probability
that a given pair is unlinked, f linkable sites per cluster, n absorbed photons
per cluster. Film parameters are rough values typical of tin-oxo cage resists.
"""
from collections import deque
from itertools import combinations
from math import comb, exp, factorial, sqrt

import numpy as np
from scipy.constants import c as light_speed, e as charge, h as planck
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.special import lambertw

rng = np.random.default_rng(20240)


def network_fraction(c):
    """Largest root of S = 1 - exp(-c S), by the Lambert function."""
    if c <= 1.0:
        return 0.0
    return float(1.0 + lambertw(-c * exp(-c), 0).real / c)


def components(number, a, b):
    """Component label of each cluster and component sizes."""
    graph = coo_matrix((np.ones(len(a), dtype=np.int8), (a, b)),
                       shape=(number, number))
    labels = connected_components(graph, directed=False)[1]
    return labels, np.bincount(labels)


def random_pairs(number, c):
    """Poisson number of uniform pairs: every pair of clusters is then linked
    independently with probability 1 - exp(-c/number); self pairs do nothing."""
    links = rng.poisson(c * number / 2)
    return rng.integers(number, size=links), rng.integers(number, size=links)


# ---------- film example: dose to mean degree ----------
wavelength = 13.5e-9        # m
dose = 30.0                 # mJ/cm2
thickness = 20.0            # nm
absorption = 0.012          # 1/nm
cluster_volume = 2.0        # nm3
links_per_photon = 2
sites = 12

photon_energy = planck * light_speed / wavelength           # J
fluence = dose * 10.0 / photon_energy * 1e-18               # photons per nm2
transmitted = exp(-absorption * thickness)
absorbed_density = fluence * (1 - transmitted) / thickness  # photons per nm3
n_photon = absorbed_density * cluster_volume
c_film = 2 * links_per_photon * n_photon
S_film = network_fraction(c_film)
assert c_film > 1
slope = S_film * (1 - S_film) / (1 - c_film * (1 - S_film))

print(f"photon energy: {photon_energy / charge:.2f} eV")
print(f"dose: {dose:.1f} mJ/cm2; incident photons: {fluence:.2f} per nm2")
print(f"thickness: {thickness:.1f} nm; absorption: {absorption:.3f} per nm")
print(f"transmitted fraction: {transmitted:.4f}")
print(f"absorbed photons: {absorbed_density:.4f} per nm3")
print(f"cluster volume: {cluster_volume:.1f} nm3; "
      f"links per absorbed photon: {links_per_photon}")
print(f"absorbed photons per cluster n: {n_photon:.4f}")
print(f"mean degree c: {c_film:.4f}")
print(f"network fraction S: {S_film:.4f}")
print(f"gel dose (c = 1): {dose / c_film:.2f} mJ/cm2")
print(f"slope dS/dc: {slope:.4f}")
for d in (15.0, 20.0, 25.0, 40.0, 60.0):
    c_d = c_film * d / dose
    print(f"dose {d:.0f} mJ/cm2: c = {c_d:.3f}, S = {network_fraction(c_d):.4f}")

# ---------- root selection: extinction of the branching process ----------
for c in (0.7, 1.4, c_film, 2.5):
    weights = np.array([exp(-c) * c**k / factorial(k) for k in range(50)])
    u = 0.0
    for _ in range(400):
        u = float(np.sum(weights * u ** np.arange(50)))
    assert abs((1 - u) - network_fraction(c)) < 1e-9
step = 1e-5
numeric_slope = (network_fraction(c_film + step)
                 - network_fraction(c_film - step)) / (2 * step)
assert abs(numeric_slope - slope) < 1e-6
eps = 0.01
expansion = 2 * eps - 8 * eps**2 / 3
assert abs(network_fraction(1 + eps) - expansion) < 5e-6
print(f"c = 1.01: S = {network_fraction(1 + eps):.6f}, "
      f"two-term expansion = {expansion:.6f}")

# ---------- large random graphs against the law ----------
N = 400000
print(f"simulated clusters per graph: {N}")
for c in (0.7, 1.4, c_film, 2.5):
    a, b = random_pairs(N, c)
    labels, sizes = components(N, a, b)
    order = np.sort(sizes)[::-1]
    S = network_fraction(c)
    assert abs(order[0] / N - S) < 0.012
    assert order[1] / N < 0.003
    if c > 1:
        giant = int(np.argmax(sizes))
        outside = N - order[0]
        both_out = np.sum((labels[a] != giant) & (labels[b] != giant))
        degree_out = 2 * both_out / outside
        seen = float(np.sum(order[1:].astype(float) ** 2)) / outside
    else:
        degree_out = 2 * len(a) / N
        seen = float(np.sum(order.astype(float) ** 2)) / N
    seen_law = 1 / (1 - c * (1 - S))
    assert abs(degree_out - c * (1 - S)) < 0.02
    assert c * (1 - S) < 1
    assert abs(seen / seen_law - 1) < 0.10
    print(f"c = {c:.3f}: S law {S:.4f}, largest {order[0] / N:.4f}, "
          f"second {order[1] / N:.5f}")
    print(f"  outside: degree law {c * (1 - S):.4f}, found {degree_out:.4f}; "
          f"mean size law {seen_law:.3f}, found {seen:.3f}")

# ---------- exploration queue of one large component ----------
M = 40000
a, b = random_pairs(M, c_film)
labels, sizes = components(M, a, b)
neighbours = [[] for _ in range(M)]
for i, j in zip(a.tolist(), b.tolist()):
    neighbours[i].append(j)
    neighbours[j].append(i)
start = int(np.flatnonzero(labels == np.argmax(sizes))[0])
found = [False] * M
found[start] = True
queue = deque([start])
waiting = []
while queue:
    node = queue.popleft()
    for other in neighbours[node]:
        if not found[other]:
            found[other] = True
            queue.append(other)
    waiting.append(len(queue))
tau = np.arange(1, len(waiting) + 1) / M
queue_law = 1 - tau - np.exp(-c_film * tau)
queue_error = float(np.max(np.abs(np.array(waiting) / M - queue_law)))
assert queue_error < 0.015
print(f"exploration of {M} clusters: peak queue {max(waiting) / M:.4f} N, "
      f"law {queue_law.max():.4f} N")
print(f"  largest deviation from queue law: {queue_error:.4f} N")

# ---------- size bound checked on every graph of five clusters ----------
small, p = 5, 0.35
q = 1 - p
pairs = list(combinations(range(small), 2))
size_probability = np.zeros(small + 1)
for mask in range(2 ** len(pairs)):
    chosen = [pair for bit, pair in enumerate(pairs) if mask >> bit & 1]
    reached = {0}
    for _ in range(small):
        for i, j in chosen:
            if i in reached or j in reached:
                reached |= {i, j}
    size_probability[len(reached)] += (
        p ** len(chosen) * q ** (len(pairs) - len(chosen)))
assert abs(size_probability.sum() - 1) < 1e-12
for k in range(1, small + 1):
    bound = (comb(small - 1, small - k) * (q**k) ** (small - k)
             * (1 - q**k) ** (k - 1))
    assert size_probability[k] <= bound + 1e-12

# ---------- neglected effect: finite number of sites ----------
r = c_film / sites
u = 0.0
for _ in range(2000):
    u = 1 - r + r * u ** (sites - 1)
S_sites = 1 - u**sites
active = np.repeat(np.arange(N), rng.binomial(sites, r, size=N))
rng.shuffle(active)
half = len(active) // 2
largest = components(N, active[:half], active[half:2 * half])[1].max() / N
assert abs(largest - S_sites) < 0.01
print(f"sites per cluster: {sites}; used fraction: {r:.4f}")
print(f"finite sites: S = {S_sites:.4f}, simulated {largest:.4f}, "
      f"threshold c = {sites / (sites - 1):.4f}")

# ---------- neglected effect: two links of a photon share a cluster ----------


def chained_graph(n):
    photons = rng.poisson(n * N)
    x, y, z = rng.integers(N, size=(3, photons))
    sizes_here = components(N, np.concatenate((x, y)),
                            np.concatenate((y, z)))[1]
    return sizes_here.max() / N


def chained_law(n):
    return brentq(lambda s: 1 - exp(-3 * n * (1 - (1 - s) ** 2)) - s, 1e-3, 1)


S_chain = chained_law(n_photon)
chain_found = chained_graph(n_photon)
assert abs(chain_found - S_chain) < 0.01
below, above = chained_graph(0.14), chained_graph(0.20)
assert below < 0.01 and abs(above - chained_law(0.20)) < 0.02
print(f"chained photon links: S = {S_chain:.4f}, simulated {chain_found:.4f}")
print(f"  simulated at n = 0.14: {below:.4f}; at n = 0.20 (c = 0.8): {above:.4f}")
print(f"  gel dose if chained (n = 1/6): {dose / 6 / n_photon:.2f} mJ/cm2")

# ---------- neglected effect: only neighbours link (fcc slab) ----------
# Every link joins a neighbour pair not yet linked; repeated links would raise
# the gel dose and lower S.
cell = (4 * cluster_volume) ** (1 / 3)
layers = round(thickness / (cell / 2))
width = 80
X, Y, Z = np.meshgrid(np.arange(width), np.arange(width), np.arange(layers),
                      indexing="ij")
keep = (X + Y + Z) % 2 == 0
index = -np.ones(X.shape, dtype=int)
index[keep] = np.arange(keep.sum())
x, y, z = X[keep], Y[keep], Z[keep]
slab_N = len(x)
ends_a, ends_b = [], []
for dx, dy, dz in ((1, 1, 0), (1, -1, 0), (1, 0, 1), (1, 0, -1),
                   (0, 1, 1), (0, 1, -1)):
    inside = (z + dz >= 0) & (z + dz < layers)
    ends_a.append(index[x[inside], y[inside], z[inside]])
    ends_b.append(index[(x[inside] + dx) % width, (y[inside] + dy) % width,
                        z[inside] + dz])
ends_a, ends_b = np.concatenate(ends_a), np.concatenate(ends_b)
assert ends_b.min() >= 0
assert len(ends_a) == 6 * slab_N - 4 * slab_N // layers
scan = np.arange(1.0, 2.01, 0.05)
finite_size = np.zeros(len(scan))
slab_S = []
for _ in range(5):
    order = rng.permutation(len(ends_a))
    for position, c in enumerate(scan):
        use = order[:round(c * slab_N / 2)]
        s = np.sort(components(slab_N, ends_a[use], ends_b[use])[1])
        s = s.astype(float)
        finite_size[position] += np.sum(s[:-1] ** 2) / (slab_N - s[-1])
    use = order[:round(c_film * slab_N / 2)]
    slab_S.append(components(slab_N, ends_a[use], ends_b[use])[1].max() / slab_N)
c_slab = float(scan[np.argmax(finite_size)])
assert c_slab > 1.1
print(f"fcc slab: {slab_N} clusters, {layers} layers, "
      f"neighbour distance {cell / sqrt(2):.3f} nm")
print(f"  threshold estimate c = {c_slab:.2f} (scan step 0.05), "
      f"gel dose {dose * c_slab / c_film:.1f} mJ/cm2")
print(f"  S in slab at film c: {np.mean(slab_S):.3f}")

# ---------- neglected effect: absorption with depth ----------
# S is for each layer taken alone, without links to other layers.
c_top = 2 * links_per_photon * cluster_volume * fluence * absorption
c_bottom = c_top * transmitted
depth = (np.arange(2000) + 0.5) / 2000 * thickness
assert abs(np.mean(c_top * np.exp(-absorption * depth)) - c_film) < 1e-6
print(f"top layer: c = {c_top:.3f}, S = {network_fraction(c_top):.4f}")
print(f"bottom layer: c = {c_bottom:.3f}, S = {network_fraction(c_bottom):.4f}")

# ---------- neglected effect: noise in a small feature ----------
# Links join clusters anywhere in the feature; if only neighbours could link,
# the spread at this dose would be larger.
side = 16.0                                                  # nm
feature_N = round(side * side * thickness / cluster_volume)
mean_photons = n_photon * feature_N
fractions = []
for _ in range(500):
    links = links_per_photon * rng.poisson(mean_photons)
    a, b = rng.integers(feature_N, size=(2, links))
    fractions.append(components(feature_N, a, b)[1].max() / feature_N)
assert abs(np.mean(fractions) - S_film) < 0.02
print(f"feature {side:.0f} x {side:.0f} x {thickness:.0f} nm: "
      f"{feature_N} clusters, {mean_photons:.0f} photons")
print(f"  S mean {np.mean(fractions):.4f}, standard deviation "
      f"{np.std(fractions):.4f}")
print(f"  photon-count part of deviation: "
      f"{slope * c_film / sqrt(mean_photons):.4f}")

print("all assertions hold")
```

It prints:

```
photon energy: 91.84 eV
dose: 30.0 mJ/cm2; incident photons: 20.39 per nm2
thickness: 20.0 nm; absorption: 0.012 per nm
transmitted fraction: 0.7866
absorbed photons: 0.2175 per nm3
cluster volume: 2.0 nm3; links per absorbed photon: 2
absorbed photons per cluster n: 0.4350
mean degree c: 1.7401
network fraction S: 0.7086
gel dose (c = 1): 17.24 mJ/cm2
slope dS/dc: 0.4189
dose 15 mJ/cm2: c = 0.870, S = 0.0000
dose 20 mJ/cm2: c = 1.160, S = 0.2627
dose 25 mJ/cm2: c = 1.450, S = 0.5488
dose 40 mJ/cm2: c = 2.320, S = 0.8659
dose 60 mJ/cm2: c = 3.480, S = 0.9652
c = 1.01: S = 0.019736, two-term expansion = 0.019733
simulated clusters per graph: 400000
c = 0.700: S law 0.0000, largest 0.0003, second 0.00018
  outside: degree law 0.7000, found 0.6989; mean size law 3.333, found 3.352
c = 1.400: S law 0.5110, largest 0.5075, second 0.00015
  outside: degree law 0.6846, found 0.6911; mean size law 3.170, found 3.259
c = 1.740: S law 0.7086, largest 0.7100, second 0.00006
  outside: degree law 0.5071, found 0.5069; mean size law 2.029, found 2.019
c = 2.500: S law 0.8926, largest 0.8928, second 0.00003
  outside: degree law 0.2684, found 0.2657; mean size law 1.367, found 1.368
exploration of 40000 clusters: peak queue 0.1081 N, law 0.1070 N
  largest deviation from queue law: 0.0037 N
sites per cluster: 12; used fraction: 0.1450
finite sites: S = 0.7133, simulated 0.7147, threshold c = 1.0909
chained photon links: S = 0.6935, simulated 0.6932
  simulated at n = 0.14: 0.0019; at n = 0.20 (c = 0.8): 0.1665
  gel dose if chained (n = 1/6): 11.49 mJ/cm2
fcc slab: 64000 clusters, 20 layers, neighbour distance 1.414 nm
  threshold estimate c = 1.45 (scan step 0.05), gel dose 25.0 mJ/cm2
  S in slab at film c: 0.652
top layer: c = 1.957, S = 0.7848
bottom layer: c = 1.540, S = 0.6076
feature 16 x 16 x 20 nm: 2560 clusters, 1114 photons
  S mean 0.7091, standard deviation 0.0237
  photon-count part of deviation: 0.0218
all assertions hold
```
